# Dislocation glide from 550 to 900 °C at fixed stress: a numerical check

```python
"""
Result under test: thermally activated glide, v = v0 exp(-Q/theta), theta = kB*T.
At fixed stress and fixed v0, heating from T_cold to T_hot multiplies v by
    R = exp(Q (1/theta_cold - 1/theta_hot)).
Q: effective barrier (eV); W: work done by the stress in one jump (eV).
Independent road: escape rates from a tilted cosine potential, obtained as
thermal flux at the numerically located tops over the integrated well population.
Lengths in nm, stresses in GPa, energies in eV, temperatures in K.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import simpson, solve_ivp
from scipy.optimize import minimize_scalar

kB = const.k / const.e                       # eV/K
Q = 2.2
celsius_cold, celsius_hot = 550.0, 900.0
T_cold = celsius_cold + const.zero_Celsius
T_hot = celsius_hot + const.zero_Celsius
th_cold, th_hot = kB * T_cold, kB * T_hot
d_beta = 1 / th_cold - 1 / th_hot
exponent = Q * d_beta
R = np.exp(exponent)


def escape_rates(barrier, work, theta):
    """Forward and backward rates, in units of sqrt(1 eV/(2 pi m))/period."""
    def U(x):
        return barrier / 2 * (1 - np.cos(2 * np.pi * x)) - work * x

    def top(lo, hi):
        found = minimize_scalar(lambda x: -U(x), bounds=(lo, hi),
                                method="bounded", options={"xatol": 1e-10})
        return found.x, U(found.x)

    x_right, U_right = top(0.25, 0.75)
    x_left, U_left = top(-0.75, -0.25)
    x = np.linspace(x_left, x_right, 20001)
    population = simpson(np.exp(-U(x) / theta), x=x)
    flux = np.sqrt(theta) / population
    return flux * np.exp(-U_right / theta), flux * np.exp(-U_left / theta)


def drift(barrier, work, theta):
    forward, backward = escape_rates(barrier, work, theta)
    return forward - backward


# Arrhenius ratio against integrated escape rates; 1% allows for anharmonicity
R_rates = escape_rates(Q, 0, th_hot)[0] / escape_rates(Q, 0, th_cold)[0]
assert abs(R_rates / R - 1) < 0.01


# Heating that doubles the velocity
def doubling_step(T):
    return 1 / (1 / T - kB * np.log(2) / Q) - T


for T in (T_cold, T_hot):
    gain = (escape_rates(Q, 0, kB * (T + doubling_step(T)))[0]
            / escape_rates(Q, 0, kB * T)[0])
    assert abs(gain / 2 - 1) < 0.01

# Work per kink jump: stress * Burgers length * kink height * jump.
# Model estimate for an undissociated dislocation; in silicon they split into
# partials, for which W is smaller
lattice = 0.543
burgers = lattice / np.sqrt(2)
kink_height = lattice * np.sqrt(3 / 8)
stress = 0.2
eV_per_GPa_nm3 = 1e9 * 1e-27 / const.e
W = stress * burgers**2 * kink_height * eV_per_GPa_nm3

# Bare-barrier jump model: forward minus backward jumps
sinh_ratio = np.sinh(W / (2 * th_hot)) / np.sinh(W / (2 * th_cold))
R_bare = R * sinh_ratio
R_bare_rates = drift(Q, W, th_hot) / drift(Q, W, th_cold)
assert abs(R_bare_rates / R_bare - 1) < 0.01
W_small = 1e-3
R_small = drift(Q, W_small, th_hot) / drift(Q, W_small, th_cold)
assert abs(R_small / (R * T_cold / T_hot) - 1) < 0.01

# Slope of ln v against -1/theta at the midpoint of 1/theta
beta_mid = (1 / th_cold + 1 / th_hot) / 2
th_mid = 1 / beta_mid


def slope(barrier, work, step=0.05):
    low = drift(barrier, work, 1 / (beta_mid - step))
    high = drift(barrier, work, 1 / (beta_mid + step))
    return np.log(low / high) / (2 * step)


slope_small = slope(Q, W_small)
assert abs(slope_small - (Q - th_mid)) < 0.003
Q_bare = Q + W / 2 / np.tanh(W / (2 * th_mid))
assert abs(slope(Q_bare, W) - Q) < 0.003
R_restored = drift(Q_bare, W, th_hot) / drift(Q_bare, W, th_cold)
assert abs(R_restored / R - 1) < 0.01

# Slip geometry for a (001) film: resolved stress and in-plane edge component
normal = np.array([1, 1, 1]) / np.sqrt(3)
slip = np.array([1, 0, -1]) / np.sqrt(2)
across_line = np.array([1, 1, 0]) / np.sqrt(2)
schmid = slip @ np.diag([1, 1, 0]) @ normal
b_relief = burgers * abs(slip @ across_line)
assert abs(normal @ slip) < 1e-12

# Film relaxation by existing threads, shared by two in-plane line directions
modulus = 180.0
v_cold = 50.0
v_hot = v_cold * R
threads_cm2 = 1e5
threads_nm2 = threads_cm2 / 1e14


def tenth_time(v):
    stress_rate = schmid * modulus * threads_nm2 * b_relief * v / 2
    return 0.1 * stress / stress_rate


t_hot, t_cold = tenth_time(v_hot), tenth_time(v_cold)
# With v proportional to the remaining stress, the estimate is slightly short
decay = solve_ivp(
    lambda t, s: -schmid * modulus * threads_nm2 * b_relief * v_hot / 2
    * s / stress, (0, t_hot), [stress], rtol=1e-9, atol=1e-12)
assert abs((1 - decay.y[0, -1] / stress) / 0.1 - 1) < 0.06

# Other neglected effects, from rough inputs
dQ, dT = 0.1, 10.0
factor_Q = np.exp(dQ * d_beta)
factor_T = np.exp(Q / kB * (1 / T_cold - 1 / (T_cold + dT)))
d_alpha = 0.5e-6
thermal_stress = schmid * modulus * d_alpha * (T_hot - T_cold)
softening_per_K = 8e-5
softening = softening_per_K * (T_hot - T_cold)
attempt = 1e13
quantum = const.h * attempt / const.e
wigner_cold = 1 + (quantum / th_cold)**2 / 24
wigner_hot = 1 + (quantum / th_hot)**2 / 24
wrong = np.exp(Q / kB * (1 / celsius_cold - 1 / celsius_hot))

print(f"Barrier Q: {Q:.1f} eV")
print(f"Boltzmann constant: {kB:.6e} eV/K")
print(f"Temperatures: {T_cold:.2f} and {T_hot:.2f} K")
print(f"Thermal energies: {th_cold:.5f} and {th_hot:.5f} eV")
print(f"Q/theta, cold and hot: {Q/th_cold:.3f} and {Q/th_hot:.3f}")
print(f"Difference of 1/theta: {d_beta:.4f} 1/eV")
print(f"Exponent ln R: {exponent:.4f}")
print(f"Velocity ratio R: {R:.0f}; log10 R: {np.log10(R):.3f}")
print(f"Ratio from integrated escape rates: {R_rates:.0f}")
print(f"Wrong ratio from Celsius values: {wrong:.2e}")
print(f"Doubling step at cold end: {doubling_step(T_cold):.1f} K")
print(f"Doubling step at hot end: {doubling_step(T_hot):.1f} K")
print(f"Rough lattice constant: {lattice:.3f} nm")
print(f"Burgers length: {burgers:.3f} nm; kink height: {kink_height:.3f} nm")
print(f"Rough excess resolved stress: {stress:.2f} GPa")
print(f"Work per jump W: {W:.4f} eV")
print(f"sinh factor, hot over cold: {sinh_ratio:.3f}")
print(f"T_cold/T_hot: {T_cold/T_hot:.3f}")
print(f"Ratio if 2.2 eV is the bare barrier: {R_bare:.0f}")
print(f"Same from integrated rates: {R_bare_rates:.0f}")
print(f"Midpoint thermal energy: {th_mid:.4f} eV")
print(f"Small-W slope for bare Q: {slope_small:.4f} eV")
print(f"Bare barrier giving slope Q: {Q_bare:.4f} eV")
print(f"Ratio with that bare barrier: {R_restored:.0f}")
print(f"Rough cold velocity: {v_cold:.0f} nm/s")
print(f"Hot velocity: {v_hot:.3e} nm/s = {v_hot*1e-6:.2f} mm/s")
print(f"Time at 550 C equal to 1 s at 900 C: {R/3600:.2f} h")
print(f"Factor in R for {dQ:.1f} eV in Q: {factor_Q:.2f}")
print(f"Factor in v for {dT:.0f} K at cold end: {factor_T:.2f}")
print(f"Rough expansion difference: {d_alpha:.1e} 1/K")
print(f"Thermal change of resolved stress: {thermal_stress:.4f} GPa")
print(f"Thermal change over excess: {100*thermal_stress/stress:.1f} %")
print(f"Rough softening rate: {softening_per_K:.1e} 1/K")
print(f"Elastic softening on heating: {100*softening:.1f} %")
print(f"Rough attempt frequency: {attempt:.0e} Hz")
print(f"Tunnelling factors: {wigner_cold:.4f} and {wigner_hot:.4f}")
print(f"Tunnelling change of R: {100*(wigner_hot/wigner_cold-1):.2f} %")
print(f"Rough biaxial modulus: {modulus:.0f} GPa")
print(f"Resolved-stress factor: {schmid:.3f}")
print(f"Relieving Burgers component: {b_relief:.3f} nm")
print(f"Rough threading density: {threads_cm2:.0e} 1/cm2")
print(f"Time to lose 10% of excess stress, hot: {t_hot:.1f} s")
print(f"Time to lose 10% of excess stress, cold: {t_cold:.2e} s")
print("all good")
```

It prints:

```
Barrier Q: 2.2 eV
Boltzmann constant: 8.617333e-05 eV/K
Temperatures: 823.15 and 1173.15 K
Thermal energies: 0.07093 and 0.10109 eV
Q/theta, cold and hot: 31.015 and 21.762
Difference of 1/theta: 4.2059 1/eV
Exponent ln R: 9.2531
Velocity ratio R: 10436; log10 R: 4.019
Ratio from integrated escape rates: 10398
Wrong ratio from Celsius values: 6.91e+07
Doubling step at cold end: 18.8 K
Doubling step at hot end: 38.6 K
Rough lattice constant: 0.543 nm
Burgers length: 0.384 nm; kink height: 0.333 nm
Rough excess resolved stress: 0.20 GPa
Work per jump W: 0.0612 eV
sinh factor, hot over cold: 0.691
T_cold/T_hot: 0.702
Ratio if 2.2 eV is the bare barrier: 7209
Same from integrated rates: 7185
Midpoint thermal energy: 0.0834 eV
Small-W slope for bare Q: 2.1158 eV
Bare barrier giving slope Q: 2.2871 eV
Ratio with that bare barrier: 10365
Rough cold velocity: 50 nm/s
Hot velocity: 5.218e+05 nm/s = 0.52 mm/s
Time at 550 C equal to 1 s at 900 C: 2.90 h
Factor in R for 0.1 eV in Q: 1.52
Factor in v for 10 K at cold end: 1.45
Rough expansion difference: 5.0e-07 1/K
Thermal change of resolved stress: 0.0129 GPa
Thermal change over excess: 6.4 %
Rough softening rate: 8.0e-05 1/K
Elastic softening on heating: 2.8 %
Rough attempt frequency: 1e+13 Hz
Tunnelling factors: 1.0142 and 1.0070
Tunnelling change of R: -0.71 %
Rough biaxial modulus: 180 GPa
Resolved-stress factor: 0.408
Relieving Burgers component: 0.192 nm
Rough threading density: 1e+05 1/cm2
Time to lose 10% of excess stress, hot: 5.4 s
Time to lose 10% of excess stress, cold: 5.67e+04 s
all good
```
